# Thermal Radiative Lifetime of a Silicon Nanocrystal Exciton with Triplet and Singlet: verification in Python

```python
# Result under test: radiative lifetime of a silicon nanocrystal exciton,
#   tau_R(T) = (3 + x) / (3/tau_T + x/tau_S),   x = exp(-gap / (kB T)),
# for a threefold triplet (energy 0, lifetime tau_T) and one singlet
# (energy gap > 0, lifetime tau_S < tau_T), when transfer between the
# states is much faster than their decay.
# Energies are in meV, temperatures in K, rates in 1/s, times in s.
# p_S is the singlet population; f_S is the singlet share of the light.
import numpy as np
from scipy.constants import k as BOLTZMANN, e as CHARGE
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

KB = 1e3 * BOLTZMANN / CHARGE          # meV/K
gap = 10.0
tau_T, tau_S = 1000e-6, 5e-6
k_T, k_S = 1 / tau_T, 1 / tau_S
relax_time = 1e-9                      # assumed singlet-to-triplet time
down = 1 / relax_time
energies = np.array([0.0, 0.0, 0.0, gap])
emission = np.array([k_T, k_T, k_T, k_S])


def boltz(T):
    return np.exp(-gap / (KB * T))


def lifetime(T):
    x = boltz(T)
    return (3 + x) / (3 / tau_T + x / tau_S)


def singlet_population(T):
    return boltz(T) / (3 + boltz(T))


def singlet_share(T):
    return singlet_population(T) * k_S * lifetime(T)


# Independent road 1: Gibbs operator of two exchange-coupled spins
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
spin_dot = sum(np.kron(s, s) for s in (sx, sy, sz)).real
hamiltonian = gap * (np.eye(4) / 4 - spin_dot)
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
singlet_projector = np.outer(singlet, singlet)
rate_operator = k_S * singlet_projector + k_T * (np.eye(4) - singlet_projector)


def gibbs(T):
    rho = expm(-hamiltonian / (KB * T))
    return rho / np.trace(rho)


def gibbs_rate(T):
    return np.trace(gibbs(T) @ rate_operator)


def gibbs_share(T):
    return k_S * (singlet @ gibbs(T) @ singlet) / gibbs_rate(T)


assert np.allclose(np.linalg.eigvalsh(hamiltonian), energies, atol=1e-12)
for T in (4, 20, 77, 300):
    assert abs(gibbs_rate(T) * lifetime(T) - 1) < 1e-10
assert abs(gibbs_rate(2.0) * tau_T - 1) < 1e-9
hot_limit = 4 / (3 / tau_T + 1 / tau_S)
assert abs(gibbs_rate(1e8) * hot_limit - 1) < 1e-5


# Independent road 2: four-state master equation with detailed balance
def generator(T, down_rate, emit=emission, loss=0.0):
    m = np.zeros((4, 4))
    for i in range(4):
        for j in range(4):
            if i != j:
                step = energies[j] - energies[i]
                w = down_rate / 3 * min(1.0, np.exp(-step / (KB * T)))
                m[j, i] += w
                m[i, i] -= w
    return m - np.diag(emit + loss)


def slow_rate(T, down_rate, emit=emission):
    return np.min(-np.linalg.eigvals(generator(T, down_rate, emit)).real)


# Lifetime read from the late light after all excitons start as singlets.
# Finite relaxation speed shifts it by up to about 2e-4.
start = np.array([0.0, 0.0, 0.0, 1.0])
for T in (15, 30, 77, 150, 300):
    m, tau = generator(T, down), lifetime(T)
    early = emission @ expm(m * tau) @ start
    late = emission @ expm(2 * m * tau) @ start
    assert abs(tau / np.log(early / late) / tau - 1) < 5e-4

# Unequal triplet rates enter through their mean when transfer among the
# triplet states is also fast, as it is in this generator
uneven = np.array([0.0, 1.5 * k_T, 1.5 * k_T, k_S])
for T in (10, 77):
    assert abs(slow_rate(T, down, uneven) * lifetime(T) - 1) < 5e-4


# Finite relaxation: quadratic root, first-order shift, and error bound
def total_transfer(T, down_rate):
    return down_rate * (1 + boltz(T) / 3)


def quadratic_root(T, down_rate):
    g = total_transfer(T, down_rate)
    s = k_T + k_S + g
    product = k_T * k_S + g / lifetime(T)
    return 2 * product / (s + np.sqrt(s * s - 4 * product))


for T in (30, 100, 300):
    for d in (1e5, 1e6, 1e8):
        assert abs(quadratic_root(T, d) / slow_rate(T, d) - 1) < 1e-8
    p = singlet_population(T)
    shift = p * (1 - p) * (k_S - k_T)**2 / total_transfer(T, 1e8)
    actual = 1 / lifetime(T) - slow_rate(T, 1e8)
    assert abs(actual / shift - 1) < 0.01   # next order is about 0.2 %
error_scale = (np.sqrt(k_S) - np.sqrt(k_T))**2
scan = np.linspace(20, 300, 141)
errors = np.array([1 - slow_rate(T, down) * lifetime(T) for T in scan])
assert np.all(errors > 0)
assert 0.9 < errors.max() / (error_scale / down) < 1.0

# Crossover where singlet and triplet give equal light
T_cross = gap / (KB * np.log(tau_T / (3 * tau_S)))
T_found = brentq(lambda T: gibbs_share(T) - 0.5, 5, 200)
assert abs(T_found / T_cross - 1) < 1e-8
assert abs(2 / gibbs_rate(T_found) / (tau_T + tau_S) - 1) < 1e-8


# Apparent activation energy from numerical slopes of the Gibbs rate
def apparent_energy(T):
    beta, h = 1 / (KB * T), 1e-3
    up = gibbs_rate(1 / (KB * beta * (1 + h)))
    dn = gibbs_rate(1 / (KB * beta * (1 - h)))
    return -np.log(up / dn) / (2 * h * beta)


for T in (20, 50, 100, 300):
    law = gap * (singlet_share(T) - singlet_population(T))
    assert abs(apparent_energy(T) / law - 1) < 1e-4
peak = minimize_scalar(lambda T: -apparent_energy(T), bounds=(20, 300),
                       method="bounded")
root_ratio = np.sqrt(k_S / k_T)
assert k_S > 9 * k_T
E_peak = gap * (root_ratio - 1) / (root_ratio + 1)
T_peak = gap / (KB * np.log(root_ratio / 3))
assert abs(-peak.fun / E_peak - 1) < 1e-4
assert abs(peak.x / T_peak - 1) < 2e-3
assert abs(lifetime(T_peak) / np.sqrt(tau_T * tau_S) - 1) < 1e-10

# Recover splitting and degeneracy from master-equation decay rates
T_fit = np.array([20, 30, 50, 77, 120, 200, 300.0])
rates = np.array([slow_rate(T, 1e10) for T in T_fit])
ordinate = np.log((rates - k_T) / (k_S - rates))
slope, intercept = np.polyfit(1 / (KB * T_fit), ordinate, 1)
assert abs(-slope / gap - 1) < 1e-3
assert abs(np.exp(-intercept) - 3) < 3e-3

# Nonradiative loss: count photons and find the late decay rate
loss = 1e4
m = generator(300, down, loss=loss)
thermal = np.diag(expm(-np.diag(energies) / (KB * 300)))
thermal = thermal / thermal.sum()
photons = emission @ np.linalg.solve(-m, thermal)
radiative = 1 / lifetime(300)
quantum_yield = radiative / (radiative + loss)
assert abs(photons / quantum_yield - 1) < 5e-4
measured = 1 / np.min(-np.linalg.eigvals(m).real)
assert abs(measured * (radiative + loss) - 1) < 5e-4


# Sizes of neglected effects, with illustrative inputs
def level_rate(levels, rates_in, T):
    weights = np.exp(-np.array(levels) / (KB * T))
    return weights @ np.array(rates_in) / weights.sum()


phonon = 57.0
phonon_factor = 1 / np.tanh(phonon / (2 * KB * 300))
upper_level = 50.0
tau_upper = 1 / level_rate(list(energies) + [upper_level] * 4,
                           list(emission) + [0.0] * 4, 300)
fine = 0.1
tau_fine = 1 / level_rate([0, fine, fine, gap], uneven, 4)
spread = 2.0
nodes, weights = np.polynomial.hermite.hermgauss(12)
weights = weights / weights.sum()
rate_spread = {}
for T in (30, 300):
    sample = np.array([level_rate([0, 0, 0, gap + np.sqrt(2) * spread * z],
                                  emission, T) for z in nodes])
    mean = weights @ sample
    rate_spread[T] = np.sqrt(weights @ (sample - mean)**2) / mean
tau_longer = 1 / level_rate(energies, [k_T] * 3 + [k_S / 1.3], 300)

us = 1e6
print(f"splitting: {gap:.1f} meV")
print(f"triplet lifetime: {tau_T*us:.0f} us")
print(f"singlet lifetime: {tau_S*us:.1f} us")
print(f"triplet rate: {k_T:.0f} 1/s; singlet rate: {k_S:.0f} 1/s")
print(f"assumed singlet relaxation time: {relax_time*1e9:.1f} ns")
print("T (K), kBT (meV), x, p_S, f_S, tau_R (us):")
for T in (4, 10, 20, 30, 50, 77, 150, 300):
    print(f"{T:4d} {KB*T:7.3f} {boltz(T):10.3e} "
          f"{singlet_population(T):10.3e} {singlet_share(T):10.3e} "
          f"{lifetime(T)*us:8.2f}")
print(f"mean radiative rate at 300 K: {radiative:.0f} 1/s")
print(f"hot limit of lifetime: {hot_limit*us:.2f} us")
print(f"four singlet lifetimes: {4*tau_S*us:.2f} us")
print(f"equal-light temperature: {T_cross:.2f} K")
print(f"lifetime there: {lifetime(T_cross)*us:.1f} us")
print(f"largest apparent activation energy: {E_peak:.2f} meV")
print(f"reached at: {T_peak:.1f} K, lifetime {lifetime(T_peak)*us:.1f} us")
print(f"splitting from fit: {-slope:.3f} meV")
print(f"degeneracy ratio from fit: {np.exp(-intercept):.4f}")
print(f"largest error in scan, 1 ns relaxation: {100*errors.max():.4f} %")
print(f"relaxation time for 1 % error bound: {0.01/error_scale*1e9:.1f} ns")
print(f"300 K lifetime, 10 us relaxation: {us/slow_rate(300, 1e5):.1f} us")
print("neglected effects, illustrative inputs:")
print(f"phonon energy (rough): {phonon:.0f} meV")
print(f"phonon factor on rates at 300 K: {phonon_factor:.3f}")
print(f"300 K lifetime with it: {lifetime(300)/phonon_factor*us:.2f} us")
print(f"four dark states at {upper_level:.0f} meV, 300 K: "
      f"{tau_upper*us:.2f} us")
print(f"dark lowest sublevel, {fine:.1f} meV split, 4 K: "
      f"{tau_fine*us:.0f} us")
print(f"standard deviation of splitting: {spread:.1f} meV")
print(f"relative rate spread at 30 K: {100*rate_spread[30]:.1f} %")
print(f"relative rate spread at 300 K: {100*rate_spread[300]:.1f} %")
print(f"300 K lifetime, singlet lifetime up 30 %: {tau_longer*us:.2f} us")
print(f"nonradiative rate: {loss:.0f} 1/s")
print(f"measured 300 K lifetime with it: {measured*us:.2f} us")
print(f"300 K quantum yield with it: {100*quantum_yield:.1f} %")
print(f"pump for 0.1 exciton at 4 K, no loss: {0.1/lifetime(4):.0f} 1/s")
print(f"pump for 0.1 exciton at 300 K, no loss: {0.1*radiative:.0f} 1/s")
print("done: every assertion held")
```

Output:

```
splitting: 10.0 meV
triplet lifetime: 1000 us
singlet lifetime: 5.0 us
triplet rate: 1000 1/s; singlet rate: 200000 1/s
assumed singlet relaxation time: 1.0 ns
T (K), kBT (meV), x, p_S, f_S, tau_R (us):
   4   0.345  2.515e-13  8.384e-14  1.677e-11  1000.00
  10   0.862  9.125e-06  3.042e-06  6.079e-04   999.40
  20   1.723  3.021e-03  1.006e-03  1.676e-01   833.21
  30   2.585  2.090e-02  6.917e-03  5.821e-01   420.78
  50   4.309  9.818e-02  3.169e-02  8.675e-01   136.86
  77   6.635  2.216e-01  6.877e-02  9.366e-01    68.09
 150  12.926  4.613e-01  1.333e-01  9.685e-01    36.33
 300  25.852  6.792e-01  1.846e-01  9.784e-01    26.50
mean radiative rate at 300 K: 37737 1/s
hot limit of lifetime: 19.70 us
four singlet lifetimes: 20.00 us
equal-light temperature: 27.63 K
lifetime there: 502.5 us
largest apparent activation energy: 8.68 meV
reached at: 74.8 K, lifetime 70.7 us
splitting from fit: 10.000 meV
degeneracy ratio from fit: 3.0001
largest error in scan, 1 ns relaxation: 0.0163 %
relaxation time for 1 % error bound: 57.9 ns
300 K lifetime, 10 us relaxation: 63.8 us
neglected effects, illustrative inputs:
phonon energy (rough): 57 meV
phonon factor on rates at 300 K: 1.248
300 K lifetime with it: 21.24 us
four dark states at 50 meV, 300 K: 30.66 us
dark lowest sublevel, 0.1 meV split, 4 K: 1112 us
standard deviation of splitting: 2.0 meV
relative rate spread at 30 K: 57.0 %
relative rate spread at 300 K: 6.1 %
300 K lifetime, singlet lifetime up 30 %: 34.23 us
nonradiative rate: 10000 1/s
measured 300 K lifetime with it: 20.95 us
300 K quantum yield with it: 79.1 %
pump for 0.1 exciton at 4 K, no loss: 100 1/s
pump for 0.1 exciton at 300 K, no loss: 3774 1/s
done: every assertion held
```
